Lattice permittivity of cubic hafnia from its polar phonon

**Problem**

Cubic hafnia, HfO₂, has the fluorite structure. Its primitive cell, of volume V = 32.5 Å³, holds one hafnium and two oxygen atoms. The Born charge of hafnium is Z = 5.85 in units of the elementary charge e, and the transverse polar phonon at the zone centre has the wavenumber 286 cm⁻¹. The atomic masses are 178.49 u for hafnium and 15.999 u for oxygen.

(a) Derive the contribution of the ionic displacements to the static relative permittivity, in terms of Z, V, the masses and the transverse frequency.

(b) Evaluate it.

(c) Find the ionic displacement and the lattice polarization in a field of 2 MV/cm.

(d) Say what must be added to obtain the full static permittivity, and how far the number can be trusted for a hafnia capacitor.

The Born charge is the change of the cell's dipole moment per unit displacement of one sublattice, taken at zero macroscopic electric field. SI units are used, and E is the macroscopic field inside the crystal.

**Hints**

1. The cell has nine displacement coordinates. Use inversion about a hafnium site to find which of them can carry a dipole.

2. Neutrality fixes the oxygen Born charge. Write the dipole in terms of the displacement of hafnium relative to the oxygens.

3. In a static field the atoms are at rest, so their masses cannot matter in the end. They enter because a frequency is given where a spring constant is needed.

4. Ask what macroscopic field accompanies a long transverse wave. The answer tells you why the transverse frequency is the right one to use.

5. A wavenumber is a number of waves per length. The angular frequency contains a factor 2πc.

**Solution**

*The coordinate that carries the dipole*

Let h be the displacement of the hafnium sublattice, and s₁ and s₂ those of the two oxygen sublattices. Each is a vector, the same in every cell, because a uniform field pushes every cell alike.

Inversion about a hafnium site reverses every displacement and exchanges the two oxygen sublattices:

h → −h,  s₁ → −s₂,  s₂ → −s₁.

The difference s₁ − s₂ therefore goes into itself, while h and the mean s = (s₁ + s₂)/2 change sign. The energy is unchanged by inversion, so its quadratic part has no product of an even coordinate with an odd one. The motion of the oxygens against each other separates from the rest. It also has no dipole at first order, since a dipole is odd under inversion.

There remain h and s, six coordinates. Moving the whole crystal costs no energy, so the energy can depend on them only through

u = h − s.

A quadratic form in one vector is isotropic in a cubic crystal. At zero macroscopic field the energy per cell is thus

W = ½ K u²,

with a single spring constant K. The nine coordinates comprise three translations, three components of u, and three non-polar oxygen motions.

*Dipole and force*

Moving a neutral insulating crystal as a whole creates no dipole, so the Born charges in the cell add up to zero:

Z + 2 Z_O = 0,  Z_O = −Z/2 = −2.925.

These charges are isotropic, because the hafnium site has cubic and the oxygen site tetrahedral symmetry. The dipole per cell is

p = Z e h − (Z/2) e s₁ − (Z/2) e s₂ = Z e (h − s) = Z e u.

The full charge Z belongs to the relative displacement; the two oxygens have already been counted.

In a field the energy per cell gains the term −p·E = −Z e u·E. There is also a purely electronic term in E², which does not contain u at this order. The force on the coordinate u is minus the derivative of the energy:

F = −K u + Z e E.

The same number Z gives both the dipole per displacement and the force per field, since both are the mixed second derivative of one energy.

*From frequency to spring constant*

The field exerts no net force on the neutral cell, so the centre of mass may be kept at rest. With M_H and M_O the masses of one hafnium and one oxygen atom,

M_H h + 2 M_O s = 0.

Together with u = h − s this gives

h = 2M_O u/(M_H + 2M_O),  s = −M_H u/(M_H + 2M_O).

The kinetic energy per cell, with a dot for the time derivative, is

T = ½ M_H ḣ² + ½ (2M_O) ṡ²
 = ½ [M_H (2M_O)² + 2M_O M_H²] u̇² / (M_H + 2M_O)²
 = ½ [2M_O M_H (2M_O + M_H)] u̇² / (M_H + 2M_O)²
 = ½ μ u̇²,

with the reduced mass

μ = 2M_O M_H/(M_H + 2M_O).

The equation of motion is therefore

μ ü = −K u + Z e E.

Now consider a long wave whose polarization is perpendicular to its direction of travel. It has ∇·P = 0, hence no bound charge and no electrostatic field. The wavelength is taken long compared with the cell but much shorter than that of light at the same frequency, so that radiation fields may also be neglected. For a mode as polar as this one the condition is strict: with an electronic permittivity of 5, the coupling to light still lowers the frequency by about 10% at a tenth of the vacuum wavelength of light, and by about 0.1% at a hundredth. Then E = 0, and the oscillation frequency gives the spring constant directly:

K = μ ω_TO².

A longitudinal wave carries a field of its own, which adds to the restoring force. Its frequency would give a spring constant that is too large for our purpose.

*(a) The static response*

In a static field ü = 0, and the force balance reads

μ ω_TO² u = Z e E,  u = Z e E/(μ ω_TO²).

The lattice polarization is the dipole per volume, P = Z e u/V. Its contribution to the relative permittivity is P/(ε₀E):

ε_lat = Z² e²/(ε₀ V μ ω_TO²).

One factor Z comes from the force on the ions and the other from the dipole they create, so the sign of Z drops out. A softer mode gives a larger permittivity. The formula diverges as ω_TO → 0. In a given field the displacement of a stable crystal nevertheless stays finite, because higher powers of u in the force limit it once the linear part has become weak.

*(b) The number*

The two oxygens together weigh 31.998 u, so

μ = 178.49 × 31.998/(178.49 + 31.998) u = 27.134 u = 4.5057 × 10⁻²⁶ kg.

The wavenumber 286 cm⁻¹ is 28600 m⁻¹, and

ω_TO = 2πc × 28600 m⁻¹ = 5.3872 × 10¹³ rad/s.

The spring constant follows:

K = μ ω_TO² = 130.77 N/m.

With e²/ε₀ = 2.8992 × 10⁻²⁷ N m², the numerator and denominator are

Z² e²/ε₀ = 5.85² × 2.8992 × 10⁻²⁷ N m² = 9.922 × 10⁻²⁶ N m²,

V K = 32.5 × 10⁻³⁰ m³ × 130.77 N/m = 4.250 × 10⁻²⁷ N m².

Their ratio is

ε_lat = 23.35, or about 23.

The same result can be read as a ratio of two frequencies. Define the ionic plasma frequency Ω by Ω² = Z²e²/(ε₀Vμ). Its wavenumber is 1381.9 cm⁻¹, and

ε_lat = (Ω/ω_TO)² = (1381.9/286.0)² = 23.35.

The permittivity is large because the mode is soft compared with this scale, which is set by charge, mass and density.

Two places need care. If only one oxygen is put into the reduced mass, the result becomes 43.14. That is wrong because both oxygens move and both contribute kinetic energy. The volume must also match the dipole: the conventional cube, with edge 5.066 Å, contains four primitive cells and four dipoles Z e u. Using its volume with a single dipole would make the answer four times too small.

The reduction to one coordinate can be tested without using it. A fluorite crystal was built from Hf–O and O–O springs, all nine coordinates were kept, and the springs were scaled together to put the polar mode at 286 cm⁻¹. Solving the static force balance, in which no mass appears, gave 23.35 for an O–O spring of 0.3 times the Hf–O spring, and again 23.35 for 0.8 times. This confirms the symmetry argument and the reduced mass. It says nothing about the accuracy of the given Born charge or frequency.

That accuracy matters. For small relative changes,

δε_lat/ε_lat = 2 δZ/Z − δV/V − 2 δω_TO/ω_TO.

With Z and V held fixed, a frequency 5% lower gives 25.87 and one 5% higher gives 21.18. The decimals of 23.35 serve to check the arithmetic; they are not a prediction to four figures.

*(c) Displacement and polarization*

The field 2 MV/cm is 2 × 10⁸ V/m. The relative displacement is

u = Z e E/K = 5.85 × 1.602 × 10⁻¹⁹ C × 2 × 10⁸ V/m / (130.77 N/m)
 = 1.43 × 10⁻¹² m = 1.43 pm.

This is less than one percent of the Hf–O bond length of 2.194 Å. The lattice polarization is

P = Z e u/V = 0.0413 C/m² = 4.13 μC/cm².

It is an induced polarization and returns to zero with the field. The cubic crystal has inversion symmetry and so has no spontaneous polarization to switch.

Is the linear law good enough at this field? Inversion makes u an odd function of E, so the first correction to the ratio u/E is of order E². As a rough gauge, replace the springs by Morse bonds between hafnium and a rigid cage of eight oxygens, with an assumed inverse range of 2.0 Å⁻¹ and the same K at small displacement. For a field of 2 MV/cm along a cube axis, the ratio P/(ε₀E) then changes by 0.008% relative to its small-field value. Along a face or body diagonal the ratio decreases, by a larger amount but still by less than 0.1%. The sign and size of these diagonal changes belong to the rigid cage. If the oxygens are joined by the O–O springs used above and allowed to relax, the changes turn positive, and with the strain free as well they reach about 0.16%. In either form of the bond model nonlinearity is negligible at this field. The model does not describe switching or breakdown.

*(d) The full permittivity and its limits*

The electrons also respond, even when the nuclei are held still. Their contribution, together with the vacuum term, is the electronic permittivity ε_∞. The displacement field is

D = ε₀ ε_∞ E + P = ε₀ (ε_∞ + ε_lat) E.

For hafnia ε_∞ is roughly 5. With that value the static permittivity is

ε_static = 5.0 + 23.35 ≈ 28.3.

The lattice part is thus the larger one, but a capacitor responds with the sum.

Strain adds nothing at linear order. It is even under inversion while the field is odd, so no term in the energy can be linear in both. Holding the crystal clamped or leaving it free therefore makes no difference to the linear permittivity of this phase.

For the lattice response, the frequency of use matters little; defects and interfaces in a real capacitor can add a frequency dependence of their own. For a field oscillating at angular frequency ω, the equation of motion gives

−μω² u = −μω_TO² u + Z e E,

u = Z e E/[μ(ω_TO² − ω²)],

ε_lat(ω) = ε_lat/(1 − ω²/ω_TO²).

At 1 GHz the relative correction to the static lattice part is 1.4 × 10⁻⁸. Far above ω_TO the ions cannot follow and the lattice part tends to zero. Near ω_TO damping must be included; a damping force proportional to velocity leaves the static value unchanged.

Temperature has no direct effect as long as the forces are harmonic. Completing the square for one component of u in a static field shows why:

½ K u² − Z e E u = ½ K (u − Z e E/K)² − Z² e² E²/(2K).

The oscillator is displaced, its frequency is unchanged, and every quantum level falls by the same amount. The occupation of the levels is then unchanged too, and the mean displacement is Z e E/K at any temperature. Diagonalizing a driven quantum oscillator at 300 K gave a ratio of quantum to classical response of 1.000000.

What temperature can change are the parameters. For a linear expansion of 0.3%, roughly that of a 300 K rise, the Morse-bond model gives a lattice permittivity 2.5% higher, with the Born charge held fixed. This includes the softer bonds and the larger cell. The figure covers expansion alone. Anharmonic thermal motion at fixed volume also shifts the response: for hafnium moving classically in the same rigid Morse cage it lowers the permittivity by about 2.5% at 300 K, so this model does not settle even the sign of the net temperature effect. The expansion part itself depends on the model. The model assigns all of K to the bonds, whereas in a polar crystal K is what remains after long-range dipole forces cancel part of a larger short-range stiffness. A modest weakening of the short-range part then lowers K by a larger fraction, although the dipole part also weakens on expansion and offsets some of this. Simple models that include the cancellation disagree on the size: point charges with an exponential repulsion, fitted to the same lattice constant and K, give a rise of 3 to 4%, while a Lorentz local field combined with Morse bonds gives about 12%. The figure is therefore not a prediction for hafnia.

In real capacitors the largest departure is likely to be the crystal phase. Pure hafnia is cubic only at high temperature. At low temperature its ideal cubic lattice is unstable against an oxygen motion at the zone boundary. A uniform field does not drive that motion at linear order, because its displacements alternate in sign from cell to cell and the work done by the field cancels. Once the distortion has set in, however, the structure, Born charges and frequencies are different. Ferroelectric films are usually assigned to a polar orthorhombic phase, to which the present inputs do not apply. Permittivities reported for hafnia films commonly range from somewhat below 20 to about 40, depending on phase, doping and preparation. The value 28.3 falls within that range, but this is no test of the cubic model. Moving domain walls can raise the measured permittivity of a ferroelectric film, and a low-permittivity layer in series at an electrode lowers the effective value. Neither is included here.

**Variation 1: heavier oxygen**

*Replace all oxygen by an isotope of mass 17.999 u. Keep the structure, Born charges and forces between atoms fixed. What happens to the polar frequency and to the lattice permittivity?*

The new reduced mass is

μ′ = 178.49 × 35.998/(178.49 + 35.998) u = 29.956 u.

The spring constant K is unchanged, so μ′ω′² = μω_TO², and the new wavenumber is

286.0 cm⁻¹ × √(27.134/29.956) = 272.2 cm⁻¹.

The mode is slower, yet the permittivity depends on the product μω² = K:

ε′_lat = Z² e²/(ε₀ V K) = 23.35.

It has not changed. Diagonalizing the nine-coordinate spring crystal with the heavier mass gave the same frequency and permittivity. Changing the mass in the formula while keeping the old frequency would give 23.35 × 27.134/29.956, about 21. That would silently assume stiffer bonds.

This separates two ways of lowering a phonon frequency. Softer forces raise the static permittivity; heavier atoms, with the forces held fixed, do not. The small effects of isotope mass on volume and on anharmonic averages are outside this harmonic calculation.

**Variation 2: the longitudinal frequency**

*Take ε_∞ = 5.0. Find the frequency of the long longitudinal wave, in which the ions move along the direction of travel.*

With no free charge, ∇·D = 0. In a longitudinal wave D points along the direction in which it varies, so its oscillating part must vanish:

ε₀ ε_∞ E + Z e u/V = 0,

E = −Z e u/(ε₀ ε_∞ V).

The field opposes the displacement. Inserted into the equation of motion, it gives

μ ü = −K u − Z² e² u/(ε₀ ε_∞ V),

so that

μ ω_LO² = μ ω_TO² + Z² e²/(ε₀ ε_∞ V).

Dividing by μω_TO² and using the result of part (a),

ω_LO²/ω_TO² = 1 + ε_lat/ε_∞ = (ε_∞ + ε_lat)/ε_∞.

This is the Lyddane–Sachs–Teller relation for a crystal with one polar mode. The longitudinal wavenumber is

286.0 cm⁻¹ × √(1 + 23.35/5.0) = 681 cm⁻¹.

The electrons screen the field, which is why ε_∞ stands in the denominator. In the limit of very large ε_∞, at fixed Z, the field disappears and the two frequencies meet. For the present numbers the field supplies most of the longitudinal restoring force: its share relative to the spring force is 23.35/5.0, or about 4.7.

The wide splitting also shows what happens if the wrong phonon is used in part (b). Putting 681 cm⁻¹ in place of 286 cm⁻¹ divides the answer by 28.3/5.0 and leaves a lattice permittivity of only about 4. The applied field E in part (a) is already the full macroscopic field, so the depolarizing force must not be counted again in the spring constant.

The quantities used here are listed with their units in the numerical output.

Values computed for the example and the checks

```
Hf Born charge: 5.85 e
O Born charge: -2.925 e
primitive-cell volume: 32.5 A^3
cubic lattice constant: 5.066 A
Hf-O bond length: 2.194 A
Hf mass: 178.49 u
O mass: 15.999 u
reduced mass, Hf against two O: 27.134 u
reduced mass: 4.5057e-26 kg
transverse wavenumber: 286.0 cm^-1
transverse angular frequency: 5.3872e+13 rad/s
mode stiffness mu*w^2: 130.77 N/m
e^2/eps0: 2.8992e-27 N m^2
ionic plasma wavenumber: 1381.9 cm^-1
LATTICE PERMITTIVITY: 23.35 (dimensionless)
force balance, O-O/Hf-O spring 0.3: 23.35
force balance, O-O/Hf-O spring 0.8: 23.35
wrong value with one O in reduced mass: 43.14
heavy oxygen mass: 17.999 u
heavy-oxygen transverse wavenumber: 272.2 cm^-1
heavy-oxygen lattice permittivity: 23.35
quantum/classical response at 300 K: 1.000000
rough electronic permittivity: 5.0
total static permittivity: 28.3
longitudinal wavenumber: 681 cm^-1
example field: 2.0 MV/cm
Hf-O relative displacement: 1.43 pm
lattice polarization: 4.13 uC/cm2
lattice permittivity, frequency 5% lower: 25.87
lattice permittivity, frequency 5% higher: 21.18
assumed Morse inverse range: 2.0 A^-1
bond-model change at example field: 0.008 %
assumed linear expansion: 0.3 %
bond-model change from expansion: 2.5 %
relative dispersion correction at 1 GHz: 1.4e-08
```
